# Exponential decay of the lateral potential above a charged nanocrystal lattice: a numerical check

```python
"""
RESULT UNDER TEST
Equal charges q on a square lattice of pitch a, in a uniform dielectric eps,
give a lateral potential modulation whose leading part at distance z is
  q/(2 pi eps a) * [cos(2 pi x/a) + cos(2 pi y/a)] * exp(-2 pi z/a).
Its value above a charge minus that above a cell centre is
  Delta = 2 q/(pi eps a) * exp(-2 pi z/a).
Reduced units below: lengths in a, potentials in q/(4 pi eps a).
Then Delta = 8 exp(-2 pi z), and G = 2 pi sqrt(m^2+n^2) is a wave number.
Device section: lengths in nm, potentials in V, fields in V/nm.
Potentials are given as magnitudes for one electron per nanocrystal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# ---------- direct Coulomb sums with a smooth, flat-topped cutoff ----------
sites = np.arange(-160, 161)
site_x, site_y = np.meshgrid(sites, sites, indexing="ij")
cutoff = 60.0


def direct_potential(x, y, z):
    """Coulomb sum; the cutoff changes only the laterally uniform part."""
    rho2 = (site_x - x)**2 + (site_y - y)**2
    weight = np.exp(-(rho2 / cutoff**2)**2)
    return np.sum(weight / np.sqrt(rho2 + z*z))


def direct_delta(z):
    return direct_potential(0, 0, z) - direct_potential(0.5, 0.5, z)


orders = np.arange(-30, 31)
order_m, order_n = np.meshgrid(orders, orders, indexing="ij")
shell = np.sqrt(order_m**2 + order_n**2)
odd = (order_m + order_n) % 2 != 0


def fourier_delta(z):
    return np.sum(2*np.exp(-2*np.pi*shell[odd]*z) / shell[odd])


def leading_delta(z):
    return 8*np.exp(-2*np.pi*z)


# Fourier coefficients extracted from the real-space sum
points = 10
z_test = 0.5
cell = np.array([[direct_potential(i/points, j/points, z_test)
                  for j in range(points)] for i in range(points)])
coefficients = np.fft.fft2(cell).real / points**2
for m, n in [(1, 0), (1, 1), (2, 0), (2, 1)]:
    k = np.hypot(m, n)
    expected = np.exp(-2*np.pi*k*z_test) / k
    assert abs(coefficients[m, n]/expected - 1) < 1e-4
assert np.argmax(cell) == 0
assert np.argmin(cell) == (points//2)*points + points//2

for z in [0.5, 0.75, 1.0, 1.5, 2.0]:
    assert abs(direct_delta(z)/fourier_delta(z) - 1) < 1e-4
decay_rate = np.log(direct_delta(1.5)/direct_delta(2.0)) / 0.5
assert abs(decay_rate/(2*np.pi) - 1) < 1e-4

# ---------- device parameters: round values, rough material values ----------
pitch = 10.0
radius = 2.5
tunnel_oxide = 5.0
gate_distance = 12.5
channel_distance = radius + tunnel_oxide
eps_oxide, eps_silicon = 3.9, 11.7
applied_field = 0.1
empty_fraction = 0.1
barrier_height = 3.1
oxide_mass, dot_mass = 0.42, 0.26
breakdown_field = 1.0
coulomb = const.e / (4*np.pi*const.epsilon_0*eps_oxide) * 1e9
scale = coulomb / pitch
wave_number = 2*np.pi / pitch
z_channel = channel_distance / pitch
delta_channel = scale * leading_delta(z_channel)
pattern_ratio = np.exp(-2*np.pi*(np.sqrt(2)-1)*z_channel) / np.sqrt(2)
delta_correction = fourier_delta(z_channel)/leading_delta(z_channel) - 1

# ---------- finite charge clouds ----------
node, node_weight = np.polynomial.legendre.leggauss(40)
angles = 2*np.pi*np.arange(80) / 80
r_nodes = radius*(node + 1)/2
r_weights = radius*node_weight/2


def sphere_average(r):
    sine = np.sqrt(1 - node**2)
    values = (np.exp(wave_number*r*node)[:, None]
              * np.cos(wave_number*r*sine[:, None]*np.cos(angles)))
    return np.sum(node_weight*values.mean(axis=1)) / 2


radial_density = 2*np.sin(np.pi*r_nodes/radius)**2 / radius
sphere_factor = sum(w*d*sphere_average(r) for r, w, d
                    in zip(r_nodes, r_weights, radial_density))
assert abs(sphere_factor - 1) < 1e-9
disc_factor = sum(w*2*r/radius**2*np.mean(np.cos(wave_number*r*np.cos(angles)))
                  for r, w in zip(r_nodes, r_weights))

# ---------- silicon half-space and metal gate, finite differences ----------
step = 0.01
count = int(round((gate_distance + channel_distance + 40)/step)) + 1
source = int(round(gate_distance/step))
interface = int(round((gate_distance + channel_distance)/step))
eps_half = np.where(np.arange(count-1) < interface, eps_oxide, eps_silicon)
inner = count - 2
bands = np.zeros((3, inner))
bands[0, 1:] = eps_half[1:-1] / step**2
bands[2, :-1] = eps_half[1:-1] / step**2
eps_sum = eps_half[:-1] + eps_half[1:]
bands[1] = -eps_sum/step**2 - eps_sum/2*wave_number**2
right_side = np.zeros(inner)
right_side[source-1] = -1/step
component = solve_banded((1, 1), bands, right_side)
uniform = np.exp(-wave_number*channel_distance) / (2*eps_oxide*wave_number)
interface_numeric = component[interface-1] / uniform
interface_factor = 2*eps_oxide / (eps_oxide + eps_silicon)
assert abs(interface_numeric/interface_factor - 1) < 5e-4

# ---------- polarization of the dots by the average normal field ----------
beta = (eps_silicon - eps_oxide) / (eps_silicon + 2*eps_oxide)
# continuity of normal displacement at the sphere surface
assert abs(eps_oxide*(1+2*beta) - eps_silicon*(1-beta)) < 1e-12
distance = np.hypot(site_x, site_y)
dipole_sum = np.sum(distance[distance > 0]**-3.0)
depolarization = 1 + beta*(radius/pitch)**3*dipole_sum
dipole_length = beta*radius**3*applied_field/coulomb/depolarization
dipole_ratio = wave_number*dipole_length
separation = 0.01
dipole_delta = (direct_delta(z_channel-separation/2)
                - direct_delta(z_channel+separation/2)) / separation
# the next odd shell contributes a few parts per thousand here
assert abs(dipole_delta/direct_delta(z_channel)/(2*np.pi) - 1) < 0.01

# ---------- unequal charges and random positions, with the gate ----------
near = channel_distance
far = channel_distance + 2*gate_distance


def gated_potential(rho2):
    return coulomb*(1/np.sqrt(rho2 + near**2) - 1/np.sqrt(rho2 + far**2))


random_rms = coulomb*np.sqrt(2*np.pi/pitch**2
                             * np.log((near+far)**2/(4*near*far)))
charge_spread = np.sqrt(empty_fraction*(1-empty_fraction))
empty_rms = charge_spread*random_rms
lattice_variance = np.mean([
    np.sum(gated_potential(pitch**2*((site_x-s)**2 + (site_y-s)**2))**2)
    for s in (0.0, 0.5)])
# replacing the lattice sum by an integral leaves a small shell correction
assert abs(lattice_variance/random_rms**2 - 1) < 0.02
rng = np.random.default_rng(7)
outer = 300.0
samples = []
for _ in range(3000):
    number = rng.poisson(np.pi*outer**2/pitch**2)
    samples.append(np.sum(gated_potential(outer**2*rng.random(number))))
sampled_rms = np.std(samples)
# the sampling error of the standard deviation is about 1.3 percent
assert abs(sampled_rms/random_rms - 1) < 0.06

# ---------- peak oxide field ----------
z_surface = radius/pitch
field_sum = 2*np.pi*np.sum(np.exp(-2*np.pi*shell*z_surface))
rho2 = site_x**2 + site_y**2
field_direct = np.sum(np.exp(-(rho2/cutoff**2)**2)
                      * z_surface/(rho2+z_surface**2)**1.5)
# the finite cutoff removes a small part of the uniform sheet field
assert abs(field_direct/field_sum - 1) < 0.01
stored_field = coulomb/pitch**2*field_sum
peak_field = stored_field + (1+2*beta)*applied_field
sheet_field = 2*np.pi*coulomb/pitch**2
assert peak_field < breakdown_field

# ---------- direct tunnelling from a dot to the channel ----------
# planar barrier and attempt rate; for a sphere the lifetime can differ
# by a factor of ten to more than a hundred
# the field is taken in the direction that pulls the electron to the channel
confinement = (const.hbar*np.pi/(radius*1e-9))**2 / (
    2*dot_mass*const.m_e*const.e)
barrier = barrier_height - confinement
kappa_unit = np.sqrt(2*oxide_mass*const.m_e*const.e)/const.hbar*1e-9


def tunnel_exponent(field):
    return 2*kappa_unit*quad(lambda s: np.sqrt(barrier-field*s),
                             0, tunnel_oxide)[0]


closed_exponent = 4*kappa_unit/(3*applied_field)*(
    barrier**1.5 - (barrier-applied_field*tunnel_oxide)**1.5)
assert abs(tunnel_exponent(applied_field)/closed_exponent - 1) < 1e-8
attempt_rate = confinement*const.e/const.h
lifetime_zero = np.exp(tunnel_exponent(0.0))/attempt_rate
lifetime_field = np.exp(tunnel_exponent(applied_field))/attempt_rate

# ---------- printed results ----------
print(f"Pitch: {pitch:.1f} nm")
print(f"Dot radius: {radius:.1f} nm")
print(f"Tunnel oxide thickness: {tunnel_oxide:.1f} nm")
print(f"Dot centre to channel: {channel_distance:.1f} nm")
print(f"Dot centre to gate: {gate_distance:.1f} nm")
print(f"Relative permittivity, oxide (rough): {eps_oxide:.1f}")
print(f"Relative permittivity, silicon (rough): {eps_silicon:.1f}")
print(f"Dot density: {1e14/pitch**2:.2e} cm^-2")
print(f"e/(4 pi eps): {coulomb:.4f} V nm")
print(f"Prefactor of Delta: {8*scale*1e3:.1f} mV")
print(f"Decay rate from direct sum: {decay_rate:.5f} / pitch")
print(f"2 pi for comparison: {2*np.pi:.5f}")
print(f"Distance for tenfold decay: {np.log(10)/wave_number:.2f} nm")
for z_nm in [5.0, 7.5, 10.0]:
    z = z_nm/pitch
    print(f"z = {z_nm:.1f} nm, Delta direct: {1e3*scale*direct_delta(z):.4f} mV")
    print(f"  full Fourier sum: {1e3*scale*fourier_delta(z):.4f} mV")
    print(f"  leading term: {1e3*scale*leading_delta(z):.4f} mV")
print(f"exp(-2 pi z/a) at channel: {np.exp(-2*np.pi*z_channel):.5f}")
print(f"Correction to Delta at channel: {100*delta_correction:.3f} %")
print(f"sqrt2 shell/leading, above dot: {100*pattern_ratio:.2f} %")
for temperature in [300.0, 358.0]:
    thermal = const.k*temperature/const.e*1e3
    print(f"Thermal voltage at {temperature:.0f} K: {thermal:.2f} mV")
print(f"Uniform sheet field, one side: {10*sheet_field:.3f} MV/cm")
print(f"Spherical cloud factor: {sphere_factor:.6f}")
print(f"Flat disc factor, same radius: {disc_factor:.3f}")
print(f"Silicon interface factor, formula: {interface_factor:.4f}")
print(f"Interface factor, numerical with gate: {interface_numeric:.4f}")
print(f"Delta with silicon step, dots with oxide permittivity: {1e3*delta_channel*interface_factor:.3f} mV")
print(f"Average field for polarization: {10*applied_field:.1f} MV/cm")
print(f"Dipole length p/e: {dipole_length:.3f} nm")
print(f"Dipole/charge modulation ratio: {dipole_ratio:.3f}")
print(f"Fraction of empty dots: {empty_fraction:.2f}")
print(f"Charge spread per dot: {charge_spread:.2f} e")
print(f"Rms potential from empty dots: {1e3*empty_rms:.1f} mV")
print(f"Rms, random positions, formula: {1e3*random_rms:.1f} mV")
print(f"Rms, random positions, sampled: {1e3*sampled_rms:.1f} mV")
print(f"Stored-charge field at dot surface, uniform oxide, no gate: {10*stored_field:.2f} MV/cm")
print(f"Peak field with applied field, gate flux of stored charge left out: {10*peak_field:.2f} MV/cm")
print(f"Oxide breakdown field (rough): {10*breakdown_field:.0f} MV/cm")
print(f"Oxide barrier (rough): {barrier_height:.1f} eV")
print(f"Oxide, dot masses (rough): {oxide_mass:.2f}, {dot_mass:.2f} m_e")
print(f"Dot confinement energy (rough): {confinement:.2f} eV")
print(f"Rough planar tunnelling lifetime, zero field: {lifetime_zero:.0e} s")
print(f"Rough planar tunnelling lifetime, 1 MV/cm pulling electron to channel: {lifetime_field:.0e} s")
print("finished without a failed check")
```

Output:

```
Pitch: 10.0 nm
Dot radius: 2.5 nm
Tunnel oxide thickness: 5.0 nm
Dot centre to channel: 7.5 nm
Dot centre to gate: 12.5 nm
Relative permittivity, oxide (rough): 3.9
Relative permittivity, silicon (rough): 11.7
Dot density: 1.00e+12 cm^-2
e/(4 pi eps): 0.3692 V nm
Prefactor of Delta: 295.4 mV
Decay rate from direct sum: 6.28320 / pitch
2 pi for comparison: 6.28319
Distance for tenfold decay: 3.66 nm
z = 5.0 nm, Delta direct: 13.0097 mV
  full Fourier sum: 13.0097 mV
  leading term: 12.7644 mV
z = 7.5 nm, Delta direct: 2.6605 mV
  full Fourier sum: 2.6605 mV
  leading term: 2.6535 mV
z = 10.0 nm, Delta direct: 0.5518 mV
  full Fourier sum: 0.5518 mV
  leading term: 0.5516 mV
exp(-2 pi z/a) at channel: 0.00898
Correction to Delta at channel: 0.267 %
sqrt2 shell/leading, above dot: 10.04 %
Thermal voltage at 300 K: 25.85 mV
Thermal voltage at 358 K: 30.85 mV
Uniform sheet field, one side: 0.232 MV/cm
Spherical cloud factor: 1.000000
Flat disc factor, same radius: 0.722
Silicon interface factor, formula: 0.5000
Interface factor, numerical with gate: 0.5000
Delta with silicon step, dots with oxide permittivity: 1.327 mV
Average field for polarization: 1.0 MV/cm
Dipole length p/e: 1.603 nm
Dipole/charge modulation ratio: 1.007
Fraction of empty dots: 0.10
Charge spread per dot: 0.30 e
Rms potential from empty dots: 19.5 mV
Rms, random positions, formula: 65.1 mV
Rms, random positions, sampled: 64.8 mV
Stored-charge field at dot surface, uniform oxide, no gate: 0.67 MV/cm
Peak field with applied field, gate flux of stored charge left out: 2.47 MV/cm
Oxide breakdown field (rough): 10 MV/cm
Oxide barrier (rough): 3.1 eV
Oxide, dot masses (rough): 0.42, 0.26 m_e
Dot confinement energy (rough): 0.23 eV
Rough planar tunnelling lifetime, zero field: 5e+10 s
Rough planar tunnelling lifetime, 1 MV/cm pulling electron to channel: 4e+09 s
finished without a failed check
```
